\section*{Time exponents for dispersive hydrogen transport}

\subsection*{1. Premises and conventions}

A gate dielectric fills $x>0$; its interface with silicon is the plane $x=0$. Stress breaks Si--H bonds at the interface. Each broken bond leaves one interface trap and releases one hydrogen atom. Areal densities refer to the interface, volume densities to the dielectric.

\begin{itemize}
\item $N(t)$ is the areal density of broken bonds, $N_0$ that of all bonds. $N(0)=0$ and $N\ll N_0$.
\item The migrating species contains $m$ hydrogen atoms: $m=1$ for H, $m=2$ for H$_2$. It is neutral, so there is no drift. All released hydrogen is stored as this species.
\item The species is either mobile, with density $c(x,t)$ and diffusion coefficient $D$, or trapped, with density $\rho(x,E,t)$ per unit energy. $E>0$ is the trap depth below the transport level.
\item The dielectric contains none of the species at $t=0$. It is so thick that it counts as a half-space.
\item Few traps are occupied, so capture is linear in $c$.
\end{itemize}

The total density of the species is
\begin{equation}
H(x,t)=c(x,t)+\int_0^\infty \rho(x,E,t)\,dE .
\label{eq:total}
\end{equation}

A mobile particle is captured at the rate $\omega$. The depth of the capturing trap follows the normalised exponential tail
\begin{equation}
g(E)=\frac{1}{E_0}\,e^{-E/E_0},\qquad \alpha\equiv\frac{kT}{E_0},\qquad 0<\alpha<1 .
\label{eq:tail}
\end{equation}
Here $k$ is the Boltzmann constant, $T$ the temperature and $E_0$ the tail width. Release from depth $E$ has the rate $\nu e^{-E/kT}$. The parameters $D$, $\omega$, $\nu$ and $E_0$ belong to the migrating species and are constant in time.

Laplace transforms are written $\hat f(s)=\int_0^\infty e^{-st}f(t)\,dt$ with $s>0$. The scaled variables are $\sigma=s/\nu$ and $\tau=\nu t$.

\subsection*{2. Elimination of the traps}

Capture and release give
\begin{equation}
\frac{\partial\rho}{\partial t}=\omega\,g(E)\,c-\nu e^{-E/kT}\rho .
\label{eq:kin}
\end{equation}
Since $\rho=0$ at $t=0$, the transform of the left side is $s\hat\rho$. Hence
\begin{equation}
\hat\rho=\frac{\omega\,g(E)}{s+\nu e^{-E/kT}}\;\hat c .
\label{eq:rhohat}
\end{equation}
Insertion into \eqref{eq:total} gives a local proportionality between total and mobile density:
\begin{equation}
\hat H=M\hat c,\qquad
M(s)=1+\omega\int_0^\infty\frac{g(E)\,dE}{s+\nu e^{-E/kT}} .
\label{eq:M}
\end{equation}

Substitute $u=e^{-E/kT}$. Then $e^{-E/E_0}=u^{\alpha}$ and $dE=-kT\,du/u$, so $g(E)\,dE$ becomes $\alpha u^{\alpha-1}du$ once the limits are put in ascending order:
\begin{equation}
M=1+\frac{\omega}{\nu}\int_0^1\frac{\alpha u^{\alpha-1}}{\sigma+u}\,du .
\label{eq:Mu}
\end{equation}
Write the integral as the one from $0$ to $\infty$ minus a remainder $r$ from $1$ to $\infty$. In the first, $u=\sigma w$ gives
\begin{equation}
\int_0^\infty\frac{\alpha u^{\alpha-1}}{\sigma+u}\,du
=\sigma^{\alpha-1}\int_0^\infty\frac{\alpha w^{\alpha-1}}{1+w}\,dw
=\frac{\pi\alpha}{\sin\pi\alpha}\,\sigma^{\alpha-1},
\label{eq:beta}
\end{equation}
by the standard beta integral, which converges for $0<\alpha<1$. The remainder is bounded, because $\sigma+u>u$:
\begin{equation}
0<r<\int_1^\infty\alpha u^{\alpha-2}\,du=\frac{\alpha}{1-\alpha}.
\label{eq:rem}
\end{equation}
Therefore
\begin{equation}
M=b\,\sigma^{\alpha-1}+1-\frac{\omega}{\nu}\,r,\qquad
b=\frac{\omega}{\nu}\,\frac{\pi\alpha}{\sin\pi\alpha}.
\label{eq:Masym}
\end{equation}
As $\sigma\to0$ the first term diverges, since $\alpha<1$, while the others stay bounded. Late times correspond to small $s$. The late-time transport law used from here on keeps the leading term,
\begin{equation}
M=b\,\sigma^{\alpha-1}.
\label{eq:Mlead}
\end{equation}

\subsection*{3. Spread of the hydrogen}

Particles move while they are mobile, and trapping conserves their number. For $x>0$,
\begin{equation}
\frac{\partial H}{\partial t}=D\,\frac{\partial^2c}{\partial x^2}
\quad\Rightarrow\quad
sM\hat c=D\,\frac{d^2\hat c}{dx^2}.
\label{eq:diff}
\end{equation}
The solution that vanishes at large $x$ is
\begin{equation}
\hat c(x,s)=\hat c(0,s)\,e^{-x/\lambda},\qquad
\lambda(s)=\sqrt{\frac{D}{sM}} .
\label{eq:lam}
\end{equation}
With \eqref{eq:Mlead}, $sM=\nu b\,\sigma^{\alpha}$, so
\begin{equation}
\lambda=\ell\,\sigma^{-\alpha/2},\qquad \ell=\sqrt{\frac{D}{\nu b}} .
\label{eq:ell}
\end{equation}

To turn $\lambda(s)$ into a spread in time, release one particle per unit area at $x=0$ at $t=0$, in the mobile state and in front of a reflecting wall. The profile has the form \eqref{eq:lam}. Conservation fixes its integral: $\int_0^\infty\hat H\,dx=1/s$. Thus
\begin{equation}
\hat H=\frac{e^{-x/\lambda}}{s\lambda},\qquad
\int_0^\infty x^2\hat H\,dx=\frac{2\lambda^2}{s}=\frac{2\ell^2}{\nu}\,\sigma^{-1-\alpha}.
\label{eq:mom}
\end{equation}
The transform of $\tau^{\alpha}$ is $\Gamma(1+\alpha)\,\sigma^{-1-\alpha}/\nu$. Inversion gives
\begin{equation}
\sqrt{\langle x^2\rangle}=\ell\,\sqrt{\frac{2}{\Gamma(1+\alpha)}}\;(\nu t)^{\alpha/2}.
\label{eq:rms}
\end{equation}
The spread grows as $t^{\alpha/2}$. Since $\alpha<1$, this is slower than the $t^{1/2}$ of ordinary diffusion.

\subsection*{4. Hydrogen balance}

Each stored particle accounts for $m$ broken bonds:
\begin{equation}
N(t)=m\int_0^\infty H(x,t)\,dx .
\label{eq:bal}
\end{equation}
Transform, and use $\hat H=M\hat c$ with the profile \eqref{eq:lam}:
\begin{equation}
\hat N=m\,\lambda\,\hat H(0,s)=m\,\lambda M\,\hat c(0,s).
\label{eq:balhat}
\end{equation}
The two forms describe the same hydrogen. They differ in the surface density by which $\hat N$ is expressed.

\subsection*{5. Interface reaction}

Bonds break with rate constant $k_f$ and are restored with rate constant $k_r$ by atomic hydrogen of density $h$ at the interface. For $N\ll N_0$,
\begin{equation}
\frac{dN}{dt}=k_fN_0-k_rNh .
\label{eq:react}
\end{equation}
Premise: the net rate is small compared with either term on the right. Then
\begin{equation}
Nh=G,\qquad G=\frac{k_fN_0}{k_r}.
\label{eq:qe}
\end{equation}

Let $y(t)$ be the density of the migrating species that takes part in the back reaction. For H, $h=y$. For H$_2$, the equilibrium $2\mathrm{H}\rightleftharpoons\mathrm{H_2}$ at the interface gives $h^2=\kappa y$ with a constant $\kappa$. Squaring \eqref{eq:qe} then gives $N^2y=G^2/\kappa$. Both cases read
\begin{equation}
N^m y=B,\qquad B=G\ (m=1),\qquad B=G^2/\kappa\ (m=2).
\label{eq:B}
\end{equation}

Two closures are possible:
\begin{itemize}
\item Total closure: mobile and trapped particles at the interface both react, $y=H(0,t)$.
\item Mobile closure: trapped particles must first be released, $y=c(0,t)$.
\end{itemize}

From \eqref{eq:Mlead} and \eqref{eq:ell}, $\lambda M=b\ell\,\sigma^{\alpha/2-1}$. The balance \eqref{eq:balhat} therefore has one form for both closures,
\begin{equation}
\hat N=m\,\Lambda\,\sigma^{-q}\,\hat y,
\label{eq:unified}
\end{equation}
with
\begin{equation}
\begin{aligned}
\text{total:}\quad & q=\frac{\alpha}{2}, & \Lambda&=\ell;\\
\text{mobile:}\quad & q=1-\frac{\alpha}{2}, & \Lambda&=b\ell .
\end{aligned}
\label{eq:q}
\end{equation}
In both cases $0<q<1$.

\subsection*{6. Power-law solution}

The function $\nu\tau^{q-1}/\Gamma(q)$ has the transform $\sigma^{-q}$. By the convolution theorem, with $N$ and $y$ now regarded as functions of $\tau$,
\begin{equation}
N(\tau)=\frac{m\Lambda}{\Gamma(q)}\int_0^\tau(\tau-\tau')^{q-1}\,y(\tau')\,d\tau' .
\label{eq:conv}
\end{equation}
Try $N=A\tau^n$. Equation \eqref{eq:B} gives $y=BA^{-m}\tau^{-mn}$. For $mn<1$ the beta integral yields
\begin{equation}
\int_0^\tau(\tau-\tau')^{q-1}\tau'^{-mn}\,d\tau'
=\frac{\Gamma(q)\,\Gamma(1-mn)}{\Gamma(1+q-mn)}\;\tau^{\,q-mn}.
\label{eq:b2}
\end{equation}
Equation \eqref{eq:conv} becomes
\begin{equation}
A\tau^n=m\Lambda BA^{-m}\,\frac{\Gamma(1-mn)}{\Gamma(1+q-mn)}\;\tau^{\,q-mn}.
\label{eq:match}
\end{equation}
This holds at all $\tau>0$ if the powers agree, $n=q-mn$, and the coefficients agree:
\begin{equation}
n=\frac{q}{m+1},\qquad
A^{m+1}=m\Lambda B\,\frac{\Gamma(1-mn)}{\Gamma(1+n)} .
\label{eq:n}
\end{equation}
The condition is met, because $mn=mq/(m+1)<1$. Inserting \eqref{eq:q} gives the four exponents:

\begin{center}
\begin{tabular}{lcc}
Density in the back reaction & H ($m=1$) & H$_2$ ($m=2$)\\
\hline
total, $H(0,t)$ & $\alpha/4$ & $\alpha/6$\\
mobile, $c(0,t)$ & $1/2-\alpha/4$ & $1/3-\alpha/6$
\end{tabular}
\end{center}

The premise behind \eqref{eq:qe} is consistent with this solution at late times: $dN/dt\propto t^{n-1}$ tends to zero, since $n<1$, while $k_fN_0$ is constant.

\subsection*{7. Densities at the interface}

The relation $\hat H=b\,\sigma^{\alpha-1}\hat c$ reads in time
\begin{equation}
H(0,\tau)=\frac{b}{\Gamma(1-\alpha)}\int_0^\tau(\tau-\tau')^{-\alpha}\,c(0,\tau')\,d\tau' .
\label{eq:Hc}
\end{equation}

\textit{Mobile closure.} With $c(0,\tau)=BA^{-m}\tau^{-mn}$,
\begin{equation}
H(0,\tau)=bBA^{-m}\,\frac{\Gamma(1-mn)}{\Gamma(2-\alpha-mn)}\;\tau^{\,1-\alpha-mn}.
\label{eq:Hm}
\end{equation}
Since $(m+1)n=1-\alpha/2$, the exponent $1-\alpha-mn$ equals $n-\alpha/2$. It is $(2-3\alpha)/4$ for H and $(1-2\alpha)/3$ for H$_2$. For $\alpha<1/2$ both are positive: the total density at the interface rises while the mobile density falls.

\textit{Total closure.} With $H(0,\tau)=BA^{-m}\tau^{-mn}$, equation \eqref{eq:Hc} is solved by
\begin{equation}
c(0,\tau)=\frac{B}{bA^{m}}\,\frac{\Gamma(1-mn)}{\Gamma(\alpha-mn)}\;\tau^{\,\alpha-1-mn}.
\label{eq:ct}
\end{equation}
Here $mn$ is $\alpha/4$ or $\alpha/3$, so $\alpha-mn>0$. The mobile density is positive and \eqref{eq:Hc} converges. In this closure the total density at the interface falls, as $t^{-mn}$.

\subsection*{8. Consequences}

For a given species the two exponents add up to a number independent of the traps:
\begin{equation}
n_{\mathrm{total}}+n_{\mathrm{mobile}}=\frac{1}{m+1}.
\label{eq:sum}
\end{equation}
As $\alpha\to1$ from below, both tend to $1/4$ for H and to $1/6$ for H$_2$. For $\alpha<1$ the total closure gives the smaller exponent, because $\alpha/2<1-\alpha/2$.

At fixed $E_0$, $\alpha$ is proportional to $T$. Then
\begin{equation}
\frac{dn_{\mathrm{total}}}{dT}=\frac{k}{2(m+1)E_0}=-\frac{dn_{\mathrm{mobile}}}{dT}.
\label{eq:dT}
\end{equation}
Heating raises the exponent of the total closure and lowers that of the mobile closure. Within the model, the sign of the temperature dependence tells the closures apart.

\subsection*{9. Illustration: amorphous Si$_3$N$_4$ gate dielectric}

Consider a model film of amorphous Si$_3$N$_4$ on silicon at 400~K. The following parameters are assumed, and are taken to be the same for H and H$_2$: tail width $E_0=$ 80~meV, release frequency $\nu=$ 10⁴~s$^{-1}$, capture rate $\omega=$ 10³~s$^{-1}$, diffusion coefficient $D=$ 10⁻¹²~cm$^2$\,s$^{-1}$. Also assumed are the film thickness $d=$ 200~nm, $N_0=$ 10¹³~cm$^{-2}$ and $k_f=$ 10⁻³~s$^{-1}$. The low trap occupation is taken over as a premise.

The dispersion parameter is
\begin{equation}
\alpha=\frac{kT}{E_0},
\end{equation}
which here equals 0.431. Stress is followed from $t_1=$ 100~s to $t_2=$ 10000~s.

\textit{Leading term of $M$.} At $s=1/t_1$ it is 360. By \eqref{eq:rem} and \eqref{eq:Masym} the omitted part is smaller than 1 in magnitude for these parameters. At $s=1/t_2$ the leading term has grown to 4950.

\textit{Spread.} Equation \eqref{eq:rms} gives 21.3~nm at $t_2$.

\textit{Half-space.} If the far face at $x=d$ is reflecting, the profile is $\cosh[(d-x)/\lambda]$ and its integral replaces $\lambda$ in \eqref{eq:balhat} by $\lambda\tanh(d/\lambda)$. At $s=1/t_2$, $\lambda=$ 14.2~nm and $d/\lambda=$ 14.1. Since $1-\tanh z<2e^{-2z}$, the factor differs from one by less than 1.2 × 10⁻¹². For larger $s$, $\lambda$ is shorter and the difference smaller.

\textit{Trap generation.} Let the density of broken bonds at $t_1$ be 10¹⁰~cm$^{-2}$ in each case, and let the power law hold from $t_1$ to $t_2$. Then $N(t_2)=N(t_1)\,(t_2/t_1)^n$:

\begin{center}
\begin{tabular}{llccc}
Closure & Species & $n$ & $N(t_2)/N(t_1)$ & $N(t_2)$ (cm$^{-2}$)\\
\hline
total & H & 0.108 & 1.64 & 1.64 × 10¹⁰\\
total & H$_2$ & 0.0718 & 1.39 & 1.39 × 10¹⁰\\
mobile & H & 0.392 & 6.09 & 6.09 × 10¹⁰\\
mobile & H$_2$ & 0.262 & 3.33 & 3.33 × 10¹⁰
\end{tabular}
\end{center}

The largest density in the table is below one hundredth of $N_0$, as $N\ll N_0$ requires. The net rate $nN/t$ is largest at $t_1$ and for the largest $n$; there it is 0.0039 of $k_fN_0$, so the interface reaction is close to balance throughout the interval.

With the same trap tail and the same starting density, the model film gains a factor of 1.64 in broken bonds if all atomic hydrogen at the interface can react back, and a factor of 6.09 if trapped atoms must first be released.